# Binding of the symmetric valley combination by a site-local attraction: verification in Python

```python
"""
Result under test: a site-local attraction of strength g that couples N
equivalent valleys equally, with no Coulomb tail, has one bound state at most.
It is the site-symmetric valley combination, and its threshold is g_1/N, where
g_1 is the threshold when the intervalley coupling is removed.
Symbols: B binding energy (eV), Q patch radius (1/nm), g coupling (eV nm^3),
m_l and m_t longitudinal and transverse masses in free-electron masses,
I(B) = integral d^3q/(2 pi)^3 1/(eps(q)+B) over one valley patch, 1/(eV nm^3).
The bound state obeys N g I(B) = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
k_B = const.k / const.e                                 # eV/K

# Chosen model inputs, in the rough regime of the silicon conduction band
N = 6
m_l, m_t = 0.92, 0.19
Q = 1.5
g = 0.40
lattice_const, valley_fraction = 0.543, 0.85   # nm, fraction of Gamma-X
alpha = 0.5                                    # 1/eV, nonparabolicity
eps_r = 11.7                                   # for the Coulomb contrast

# Distance from a minimum to the zone face, halfway to the nearest other valley
half_gap = (1 - valley_fraction) * 2 * pi / lattice_const
assert Q < half_gap

# ---------- closed forms and the one-valley integral ----------
beta = np.sqrt(1 - m_t / m_l)
m_bar = m_t * np.arctanh(beta) / beta
m_d = (m_l * m_t**2) ** (1 / 3)
I0 = Q * m_bar / (pi**2 * hbar2_m0)
g_1 = 1 / I0
g_N = g_1 / N
onset_c = (2 * m_d / hbar2_m0) ** 1.5 / (4 * pi)


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


x_ang, w_ang = gauss(40, 0, 1)
A_ang = hbar2_m0 / 2 * ((1 - x_ang**2) / m_t + x_ang**2 / m_l)


def I_valley(B):
    kappa = np.sqrt(B / A_ang)
    radial = (Q - kappa * np.arctan2(Q, kappa)) / A_ang
    return np.sum(w_ang * radial) / (2 * pi**2)


def binding(strength):
    """Binding energy when the total attraction in a channel is 'strength'."""
    return brentq(lambda B: I_valley(B) - 1 / strength, 0, 20, xtol=1e-15)


def I_direct(B):
    """Same integral in cylindrical coordinates, straight from the definition."""
    def integrand(qt, qz):
        energy = hbar2_m0 / 2 * (qt**2 / m_t + qz**2 / m_l)
        return 2 * 2 * pi * qt / (2 * pi) ** 3 / (energy + B)
    return dblquad(integrand, 0, Q, 0, lambda qz: np.sqrt(Q**2 - qz**2),
                   epsabs=1e-7, epsrel=1e-7)[0]


I0_direct = I_direct(0.0)
assert abs(I0_direct / I0 - 1) < 1e-5
assert abs(I_direct(0.02) / I_valley(0.02) - 1) < 1e-5

# Onset law against the full root, close to threshold
ratio = 1.001
B_onset = (I0 / onset_c) ** 2 * (1 - 1 / ratio) ** 2
assert abs(binding(ratio * g_1) / B_onset - 1) < 5e-3

# ---------- six-valley Hamiltonian, diagonalized in momentum space ----------
q_n, wq_n = gauss(20, 0, Q)
x_n, wx_n = gauss(10, 0, 1)
qq, xx = np.meshgrid(q_n, x_n, indexing="ij")
eps_grid = (hbar2_m0 / 2 * qq**2 * ((1 - xx**2) / m_t + xx**2 / m_l)).ravel()
root_w = np.sqrt((np.outer(wq_n, wx_n) * qq**2 / (2 * pi**2)).ravel())


def six_valley(intra, eta, offsets=np.zeros(N), vectors=False):
    """Bound levels; eta is the intervalley to intravalley coupling ratio."""
    coupling = intra * (eta * np.ones((N, N)) + (1 - eta) * np.eye(N))
    diagonal = (offsets[:, None] + eps_grid[None, :]).ravel()
    H = np.diag(diagonal) - np.kron(coupling, np.outer(root_w, root_w))
    return eigh(H, eigvals_only=not vectors, subset_by_value=(-np.inf, 0.0))


B_main = binding(N * g)
levels, vecs = six_valley(g, 1.0, vectors=True)
assert len(levels) == 1
assert abs(-levels[0] / B_main - 1) < 1e-4
parts = vecs[:, 0].reshape(N, -1)
weights = np.sum(parts**2, axis=1)
site_amps = parts @ root_w
assert np.allclose(weights, 1 / N, atol=1e-8)
assert np.allclose(site_amps, site_amps[0], atol=1e-8)

# Thresholds bracketed from both sides, with and without intervalley coupling
n_below = len(six_valley(0.99 * g_N, 1.0))
n_above = len(six_valley(1.01 * g_N, 1.0))
n_sep_below = len(six_valley(0.99 * g_1, 0.0))
n_sep_above = len(six_valley(1.01 * g_1, 0.0))
assert (n_below, n_above) == (0, 1)
assert (n_sep_below, n_sep_above) == (0, N)
# Even far above both thresholds, equal coupling still binds one state only
n_strong = len(six_valley(5 * g_1, 1.0))
assert n_strong == 1

# Unequal coupling: one symmetric level and N-1 others
eta_test, intra_test = 0.5, 2.5 * g_1
lev = six_valley(intra_test, eta_test)
B_sym = binding(intra_test * (1 + (N - 1) * eta_test))
B_other = binding(intra_test * (1 - eta_test))
assert len(lev) == N
assert np.allclose(-lev, [B_sym] + [B_other] * (N - 1), rtol=1e-4)

# ---------- real-space lattice: three rotated anisotropic valleys ----------
# Band: sum of cos*cos over axis pairs minus s * sum of cos; minima at X points.
L, s_hop, U_site = 12, 0.5, 1.8
C = (np.roll(np.eye(L), 1, axis=0) + np.roll(np.eye(L), -1, axis=0)) / 2
one = np.eye(L)


def k3(a, b, c):
    return np.kron(a, np.kron(b, c))


H_lat = (k3(C, C, one) + k3(one, C, C) + k3(C, one, C)
         - s_hop * (k3(C, one, one) + k3(one, C, one) + k3(one, one, C)))
site = np.array([1, 0, 0])
site_index = site[0] * L * L
H_lat[site_index, site_index] -= U_site
E_lat, psi = eigh(H_lat, subset_by_index=[0, 2])
k1 = 2 * pi * np.arange(L) / L
K = np.array(np.meshgrid(k1, k1, k1, indexing="ij"))
ck = np.cos(K)
band = (ck[0] * ck[1] + ck[1] * ck[2] + ck[2] * ck[0] - s_hop * ck.sum(axis=0))
bottom = band.min()
assert E_lat[0] < bottom - 0.05 and E_lat[1] > bottom - 1e-9

masks = []
for axis in range(3):
    centre = np.zeros(3)
    centre[axis] = pi
    d = (K - centre[:, None, None, None] + pi) % (2 * pi) - pi
    masks.append(np.sum(d**2, axis=0) < 1.3**2)
patches = masks[0] | masks[1] | masks[2]
assert patches.sum() == sum(m.sum() for m in masks)
psi_k = np.fft.fftn(psi[:, 0].reshape(L, L, L))
X_amps = np.array([psi_k[L // 2, 0, 0], psi_k[0, L // 2, 0],
                   psi_k[0, 0, L // 2]])
X_rel = (X_amps / X_amps[1]).real
expected_phase = np.exp(-1j * pi * site)      # exp(-i X_j . r0) for each valley
assert np.allclose(X_amps / X_amps[1], expected_phase, atol=1e-8)
lat_weights = [np.sum(abs(psi_k[m])**2) / np.sum(abs(psi_k)**2) for m in masks]
assert np.allclose(lat_weights, lat_weights[0], atol=1e-9)

# Eliminate the states outside the patches, then re-diagonalize inside them
I_far = np.sum(1 / (band[~patches] - E_lat[0])) / L**3
g_eff = 1 / (1 / U_site - I_far)


def patch_level(mask, strength):
    e = band[mask]
    return np.linalg.eigvalsh(np.diag(e) - strength / L**3
                              * np.ones((len(e), len(e))))[0]


E_patches = patch_level(patches, g_eff)
E_single = patch_level(masks[0], 3 * g_eff)
assert abs(E_patches - E_lat[0]) < 1e-8
assert abs(E_single - E_lat[0]) < 1e-8

# ---------- contrast: a Coulomb tail binds each valley without any core ------
coul = const.e / (4 * pi * const.epsilon_0 * eps_r) * 1e9      # eV nm
m_c = 3 / (2 / m_t + 1 / m_l)
B_coulomb = coul**2 * m_c / (2 * hbar2_m0)


def trial_energy(b):
    """Energy of the trial envelope exp(-r/b), by radial quadrature."""
    top = 40 * b
    norm = quad(lambda r: r**2 * np.exp(-2 * r / b), 0, top)[0]
    grad = quad(lambda r: r**2 * np.exp(-2 * r / b) / b**2, 0, top)[0]
    pot = quad(lambda r: r * np.exp(-2 * r / b), 0, top)[0]
    kin = hbar2_m0 / 2 * (2 / m_t + 1 / m_l) / 3 * grad
    return (kin - coul * pot) / norm


best = minimize_scalar(trial_energy, bounds=(0.5, 10), method="bounded")
assert abs(-best.fun / B_coulomb - 1) < 1e-5

# ---------- sizes of neglected effects ----------
# States beyond the cutoff: paraboloids continued without limit, same threshold
B_universal = ((I0 - 1 / (N * g)) / onset_c) ** 2

# Nonparabolic valleys: eps (1 + alpha eps) = parabolic energy
q_f, wq_f = gauss(120, 0, Q)
qf, xf = np.meshgrid(q_f, x_ang, indexing="ij")
w_f = np.outer(wq_f, w_ang) * qf**2 / (2 * pi**2)
par = hbar2_m0 / 2 * qf**2 * ((1 - xf**2) / m_t + xf**2 / m_l)
eps_np = (np.sqrt(1 + 4 * alpha * par) - 1) / (2 * alpha)
assert np.allclose(eps_np * (1 + alpha * eps_np), par, rtol=1e-8)
assert abs(np.sum(w_f / (par + B_main)) / I_valley(B_main) - 1) < 1e-8
g_N_np = 1 / (N * np.sum(w_f / eps_np))
B_np = brentq(lambda B: N * g * np.sum(w_f / (eps_np + B)) - 1, 1e-6, 5)

# Intervalley coupling ten per cent weaker than intravalley coupling
eta = 0.9
B_eta = binding(g * (1 + (N - 1) * eta))
lev_eta = six_valley(g, eta)
assert len(lev_eta) == 1 and abs(-lev_eta[0] / B_eta - 1) < 1e-4

# Strain raises four of the six valleys; B counts from the lower two
split = 0.010
B_strain = brentq(lambda B: 2 * I_valley(B) + 4 * I_valley(B + split) - 1 / g,
                  0, 5)
split_crit = brentq(lambda D: 2 * I0 + 4 * I_valley(D) - 1 / g, 0, 5)
pattern = np.array([0, 0, 1, 1, 1, 1.0])
lev_strain = six_valley(g, 1.0, split * pattern)
assert len(lev_strain) == 1 and abs(-lev_strain[0] / B_strain - 1) < 1e-3
assert len(six_valley(g, 1.0, 0.9 * split_crit * pattern)) == 1
assert len(six_valley(g, 1.0, 1.1 * split_crit * pattern)) == 0


# Free-electron density at which half the centres hold one electron, in the
# dilute (Boltzmann) limit; at 77 K this is about 2% above the Fermi-Dirac value
def half_density(T):
    N_c = 2 * N * (m_d * k_B * T / (2 * pi * hbar2_m0)) ** 1.5
    return N_c / 2 * np.exp(-B_main / (k_B * T)) * 1e21        # cm^-3


T_cold, T_warm = 10.0, 77.0
kT = k_B * T_cold
mu = -B_main - kT * np.log(2)
A_d = hbar2_m0 / (2 * m_d)
n_numeric = quad(lambda q: 2 * N * q**2 / (2 * pi**2)
                 / (np.exp((A_d * q**2 - mu) / kT) + 1),
                 0, np.sqrt(40 * kT / A_d), epsabs=0, epsrel=1e-9)[0] * 1e21
assert abs(n_numeric / half_density(T_cold) - 1) < 1e-4

# Tunnelling exponent along a light-mass direction (1 MV/cm = 0.1 V/nm)
len_t = np.sqrt(hbar2_m0 / (2 * m_t * B_main))
len_l = np.sqrt(hbar2_m0 / (2 * m_l * B_main))


def tunnel_exponent(field_MV_cm):
    return 4 / 3 * B_main / (0.1 * field_MV_cm * len_t)


F_low, F_high = 0.001, 0.01
F_nm = 0.1 * F_low
wkb = 2 * quad(lambda x: np.sqrt(max(2 * m_t / hbar2_m0
                                   * (B_main - F_nm * x), 0)),
               0, B_main / F_nm)[0]
assert abs(wkb / tunnel_exponent(F_low) - 1) < 1e-6

# ---------- printed numbers ----------
to_SI = const.e * 1e-27
print(f"valleys N = {N}; m_l = {m_l} m0; m_t = {m_t} m0")
print(f"patch radius Q = {Q} 1/nm; limit for disjoint = {half_gap:.3f} 1/nm")
print(f"hbar^2/m0 = {hbar2_m0:.6f} eV nm^2")
print(f"beta = {beta:.4f}; m_bar = {m_bar:.4f} m0; m_d = {m_d:.4f} m0")
print(f"I(0) closed form = {I0:.5f} 1/(eV nm^3)")
print(f"I(0) quadrature  = {I0_direct:.5f} 1/(eV nm^3)")
print(f"onset constant c = {onset_c:.4f} eV^-1.5 nm^-3")
print(f"threshold, valleys separate g_1 = {g_1:.4f} eV nm^3")
print(f"threshold, equal coupling g_6 = {g_N:.4f} eV nm^3")
print(f"g_6 in SI = {g_N * to_SI:.4e} J m^3")
print(f"bound states at 0.99, 1.01 g_6: {n_below}, {n_above}")
print(f"separate valleys at 0.99, 1.01 g_1: {n_sep_below}, {n_sep_above}")
print(f"bound states at 5 g_1, equal coupling: {n_strong}")
print(f"chosen g = {g:.2f} eV nm^3; g/g_6 = {g / g_N:.4f}")
print(f"binding energy B, integral = {B_main * 1e3:.3f} meV")
print(f"binding energy B, diagonalized = {-levels[0] * 1e3:.3f} meV")
print(f"B in SI = {B_main * const.e:.4e} J")
print(f"valley weights: {weights.min():.6f} to {weights.max():.6f}")
print(f"unequal test: eta = {eta_test}, intravalley = 2.5 g_1")
print(f"  symmetric level B = {B_sym * 1e3:.1f} meV")
print(f"  other {N - 1} levels B = {B_other * 1e3:.2f} meV")
print(f"lattice test: L = {L}, s = {s_hop}, U = {U_site} (hopping units)")
print(f"  band bottom = {bottom:.4f}; levels = {E_lat[0]:.6f}, {E_lat[1]:.6f}")
print(f"  X amplitudes, site (1,0,0): {np.round(X_rel, 6)}")
print(f"  weight in each patch = {lat_weights[0]:.5f}")
print(f"  I_far = {I_far:.5f}; effective g = {g_eff:.4f}")
print(f"  three patches at g: E = {E_patches:.6f}")
print(f"  one patch at 3g:    E = {E_single:.6f}")
print(f"Coulomb contrast: eps_r = {eps_r}; m_c = {m_c:.4f} m0")
print(f"  binding with no core, at least {B_coulomb * 1e3:.2f} meV")
print("neglected effects, for the chosen g:")
print(f"  onset law (no cutoff) B = {B_universal * 1e3:.3f} meV")
print(f"  nonparabolic, alpha = {alpha} 1/eV: B = {B_np * 1e3:.3f} meV")
print(f"  nonparabolic threshold g_6 = {g_N_np:.4f} eV nm^3")
print(f"  intervalley ratio {eta}: B = {B_eta * 1e3:.3f} meV")
print(f"  strain split {split * 1e3:.0f} meV: B = {B_strain * 1e3:.3f} meV")
print(f"  strain split that unbinds = {split_crit * 1e3:.2f} meV")
print(f"  half-filling density (dilute limit), {T_cold:.0f} K = {half_density(T_cold):.3e} cm^-3")
print(f"  half-filling density (dilute limit), {T_warm:.0f} K = {half_density(T_warm):.3e} cm^-3")
print(f"  kT: {k_B * T_cold * 1e3:.3f} meV (10 K), {k_B * T_warm * 1e3:.3f} meV (77 K)")
print(f"  decay lengths: {len_t:.3f} nm (m_t), {len_l:.3f} nm (m_l)")
print(f"  tunnel exponent at {F_low} MV/cm = {tunnel_exponent(F_low):.2f}")
print(f"  tunnel exponent at {F_high} MV/cm = {tunnel_exponent(F_high):.2f}")
print("all assertions hold")
```

Output:

```
valleys N = 6; m_l = 0.92 m0; m_t = 0.19 m0
patch radius Q = 1.5 1/nm; limit for disjoint = 1.736 1/nm
hbar^2/m0 = 0.076200 eV nm^2
beta = 0.8908; m_bar = 0.3041 m0; m_d = 0.3214 m0
I(0) closed form = 0.60651 1/(eV nm^3)
I(0) quadrature  = 0.60651 1/(eV nm^3)
onset constant c = 1.9501 eV^-1.5 nm^-3
threshold, valleys separate g_1 = 1.6488 eV nm^3
threshold, equal coupling g_6 = 0.2748 eV nm^3
g_6 in SI = 4.4027e-47 J m^3
bound states at 0.99, 1.01 g_6: 0, 1
separate valleys at 0.99, 1.01 g_1: 0, 6
bound states at 5 g_1, equal coupling: 1
chosen g = 0.40 eV nm^3; g/g_6 = 1.4556
binding energy B, integral = 13.313 meV
binding energy B, diagonalized = 13.313 meV
B in SI = 2.1330e-21 J
valley weights: 0.166667 to 0.166667
unequal test: eta = 0.5, intravalley = 2.5 g_1
  symmetric level B = 637.7 meV
  other 5 levels B = 4.72 meV
lattice test: L = 12, s = 0.5, U = 1.8 (hopping units)
  band bottom = -1.5000; levels = -2.170546, -1.500000
  X amplitudes, site (1,0,0): [-1.  1.  1.]
  weight in each patch = 0.12083
  I_far = 0.42248; effective g = 7.5144
  three patches at g: E = -2.170546
  one patch at 3g:    E = -2.170546
Coulomb contrast: eps_r = 11.7; m_c = 0.2583 m0
  binding with no core, at least 25.68 meV
neglected effects, for the chosen g:
  onset law (no cutoff) B = 9.478 meV
  nonparabolic, alpha = 0.5 1/eV: B = 17.109 meV
  nonparabolic threshold g_6 = 0.2634 eV nm^3
  intervalley ratio 0.9: B = 7.865 meV
  strain split 10 meV: B = 7.309 meV
  strain split that unbinds = 38.38 meV
  half-filling density (dilute limit), 10 K = 1.630e+10 cm^-3
  half-filling density (dilute limit), 77 K = 2.399e+17 cm^-3
  kT: 0.862 meV (10 K), 6.635 meV (77 K)
  decay lengths: 3.881 nm (m_t), 1.764 nm (m_l)
  tunnel exponent at 0.001 MV/cm = 45.74
  tunnel exponent at 0.01 MV/cm = 4.57
all assertions hold
```
